# Landau-Levich film on a wafer withdrawn vertically from a bath: a numerical check

```python
# Result under test: a completely wetted plate drawn vertically from a bath
# carries a film h_inf = C * l_c * Ca**(2/3), C = 3**(2/3)*K/sqrt(2) ~ 0.946.
# Ca = mu*U/gamma (capillary number), l_c = sqrt(gamma/(rho*g)),
# K = limiting curvature of the universal profile H''' = (1-H)/H**3.
# Independent road: one equation for the entire surface, from flat film to
# flat bath, with gravity and full curvature, solved by shooting for h_inf.
import math
import numpy as np
import sympy as sp
from scipy.constants import g
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# ---- flux through the film for a free and for a rigid surface ----
y, h, mu_s, U_s, G, b = sp.symbols('y h mu U G b', positive=True)
u = U_s + b * y + G * y**2 / (2 * mu_s)      # mu*u'' = G = p_x + rho*g


def mobility_divisor(surface_condition):
    b_value = sp.solve(surface_condition, b)
    # b may be negative, so solve with an unrestricted symbol
    assert len(b_value) == 1
    flux = sp.integrate(u.subs(b, b_value[0]), (y, 0, h))
    return sp.simplify(-G * h**3 / (mu_s * (flux - U_s * h)))


b_free = sp.Symbol('b_free', real=True)
u = u.subs(b, b_free)
b = b_free
k_free = mobility_divisor(sp.diff(u, y).subs(y, h))
k_rigid = mobility_divisor(u.subs(y, h) - U_s)
assert k_free == 3 and k_rigid == 12

# ---- decay exponents about the flat film ----
H = sp.Symbol('H', positive=True)
linear_rate = float(sp.diff((1 - H) / H**3, H).subs(H, 1))
exponents = np.roots([1, 0, 0, -linear_rate])
assert np.sum(exponents.real < 0) == 1
assert abs(exponents[np.argmin(exponents.real)] + 1) < 1e-10


# ---- universal profile, integrated from film toward bath (Y = -X) ----
def universal_profile(amplitude):
    def rhs(Y, v):
        return [v[1], v[2], (v[0] - 1) / v[0]**3]

    def level(value):
        return lambda Y, v: v[0] - value

    sol = solve_ivp(rhs, (0, 2000), [1 + amplitude, amplitude, amplitude],
                    method='DOP853', rtol=1e-11, atol=1e-14,
                    events=[level(10), level(100), level(1000)])
    assert sol.success
    return sol.y[2, -1], [e[0][2] for e in sol.y_events]


K, K_levels = universal_profile(1e-5)
K_other, _ = universal_profile(1e-3)
assert abs(K - K_other) < 1e-6
C = 3**(2 / 3) * K / math.sqrt(2)


# ---- static meniscus, from the flat bath up to the vertical plate ----
def vertical(s, v):
    return v[1] - math.pi / 2


vertical.terminal = True
static = solve_ivp(lambda s, v: [math.sin(v[1]), v[0]], (0, 60),
                   [1e-6, 1e-6], method='DOP853', rtol=1e-10, atol=1e-14,
                   events=vertical)
static_height = static.y_events[0][0][0]     # also curvature, units of l_c
assert abs(static_height - math.sqrt(2)) < 1e-7


# ---- whole surface in units of l_c: thickness, angle from plate, curvature
def bath_mismatch(c, Ca, k):
    hf = c * Ca**(2 / 3)

    def rhs(s, v):
        t, angle, curv = v
        slope = 1 + (k * Ca * (hf - t) - hf**3) / t**3
        return [math.sin(angle), curv, -math.cos(angle) * slope]

    def nearly_flat(s, v):
        return v[1] - 1.3

    def turned_back(s, v):
        return v[2]

    nearly_flat.terminal = True
    turned_back.terminal = True
    turned_back.direction = -1
    rate = ((k * Ca / hf**2 - 3) / hf)**(1 / 3)
    a = 1e-5
    start = [hf * (1 + a), hf * a * rate, hf * a * rate**2]
    sol = solve_ivp(rhs, (0, 50), start, method='DOP853', rtol=1e-10,
                    atol=[1e-12 * hf, 1e-12 * Ca**(1 / 3), 1e-12],
                    events=[nearly_flat, turned_back])
    assert sol.status == 1
    _, angle, curv = sol.y[:, -1]
    return curv**2 / 2 + math.sin(angle) - 1   # zero if the bath is flat


def whole_surface_prefactor(Ca, k=3):
    return brentq(bath_mismatch, 0.5, 3.0, args=(Ca, k), xtol=1e-11)


Ca_list = [1e-4, 1e-6, 1e-9, 1e-10]
c_list = [whole_surface_prefactor(Ca) for Ca in Ca_list]
coef = [(1 - c / C) / Ca**(1 / 3) for c, Ca in zip(c_list, Ca_list)]
e1, e2 = Ca_list[2]**(1 / 3), Ca_list[3]**(1 / 3)
C_limit = (c_list[3] * e1 - c_list[2] * e2) / (e1 - e2)
exponent = 2 / 3 + math.log(c_list[2] / c_list[3]) / math.log(10)
assert abs(C_limit / C - 1) < 2e-5
assert abs(exponent - 2 / 3) < 2e-4
assert abs(coef[2] / coef[3] - 1) < 0.15     # correction scales as Ca^(1/3)
rigid_ratio = whole_surface_prefactor(1e-9, 12) / c_list[2]
rigid_law = float(k_rigid / k_free)**(2 / 3)
assert abs(rigid_ratio / rigid_law - 1) < 2e-3

print(f"film exponent that decays upward: {min(exponents.real):.4f}")
print(f"real part of the other two exponents: {max(exponents.real):.4f}")
for value, curvature in zip((10, 100, 1000), K_levels):
    print(f"profile curvature H'' where H = {value}: {curvature:.5f}")
print(f"limiting curvature K: {K:.5f}")
print(f"change of K with starting amplitude: {abs(K-K_other):.1e}")
print(f"static meniscus height and curvature (l_c units): {static_height:.5f}")
print(f"matched prefactor C: {C:.5f}")
for Ca, c, q in zip(Ca_list, c_list, coef):
    print(f"whole surface, Ca = {Ca:.0e}: h/(l_c Ca^(2/3)) = {c:.5f}, "
          f"(1-ratio)/Ca^(1/3) = {q:.4f}")
print(f"whole-surface prefactor extrapolated to Ca = 0: {C_limit:.5f}")
print(f"whole-surface exponent, Ca 1e-10 to 1e-9: {exponent:.5f}")
print(f"rigid/free thickness: whole surface {rigid_ratio:.4f}, "
      f"4^(2/3) = {rigid_law:.4f}")

# ---- worked example: water rinse, rough round parameters in SI ----
mu, gamma, rho, U, diameter = 1.0e-3, 72e-3, 1000.0, 1.0e-3, 0.300
l_c = math.sqrt(gamma / (rho * g))


def film(speed, viscosity=mu):
    return C * l_c * (viscosity * speed / gamma)**(2 / 3)


Ca = mu * U / gamma
hf = film(U)
ell = hf / (3 * Ca)**(1 / 3)
c_example = whole_surface_prefactor(Ca)
h_full = c_example * l_c * Ca**(2 / 3)
assert abs(h_full / hf - 1) < 0.02
print(f"viscosity: {mu*1e3:.1f} mPa s; tension: {gamma*1e3:.0f} mN/m")
print(f"density: {rho:.0f} kg/m3; g: {g:.5f} m/s2")
print(f"speed: {U*1e3:.1f} mm/s; wafer diameter: {diameter*1e3:.0f} mm")
print(f"capillary number: {Ca:.3e}; Ca^(2/3): {Ca**(2/3):.3e}")
print(f"capillary length: {l_c*1e3:.3f} mm")
print(f"film thickness, matched formula: {hf*1e6:.3f} um")
print(f"film thickness, whole-surface equation: {h_full*1e6:.3f} um")
print(f"relative change: {100*(h_full/hf-1):.2f} %")
print(f"transition length ell: {ell*1e6:.1f} um; ell/l_c: {ell/l_c:.4f}")
print(f"film slope scale h_inf/ell: {hf/ell:.4f}")
print(f"water drawn out on one face: {math.pi*diameter**2/4*hf*1e9:.0f} uL")
for speed in (0.1e-3, 10e-3):
    print(f"matched-formula thickness at {speed*1e3:.1f} mm/s: {film(speed)*1e6:.3f} um")

# ---- sizes of neglected effects ----
gravity = rho * g * hf**2 / (3 * mu * U)
inertia_film = rho * U * hf / mu * hf / ell
inertia_bath = rho * U**2 * l_c / gamma
hamaker = 1e-20                              # J, rough
disjoining = hamaker / (6 * math.pi * hf**3)
suction = math.sqrt(2) * gamma / l_c
tension_change = mu * U * ell / hf
D, c_sat, humidity, layer = 2.5e-5, 0.017, 0.5, 5e-3   # SI, rough
evaporation = D * c_sat * (1 - humidity) / layer / rho
life = hf / evaporation
drain_speed = rho * g * hf**2 / mu
print(f"film gravity drainage / drag: {gravity:.4f}")
print(f"inertia / viscous force in film: {inertia_film:.1e}")
print(f"inertia / capillary pressure in meniscus: {inertia_bath:.1e}")
print(f"Hamaker constant (rough): {hamaker:.0e} J")
print(f"van der Waals disjoining pressure: {disjoining:.1e} Pa; suction: {suction:.1f} Pa")
print(f"rigid-surface film thickness: {rigid_law*hf*1e6:.2f} um")
print(f"tension difference scale mu*U*ell/h_inf: {tension_change*1e3:.3f} mN/m")
print(f"vapour diffusivity: {D*1e4:.2f} cm2/s; saturation: {c_sat*1e3:.0f} g/m3")
print(f"humidity: {humidity*100:.0f} %; vapour layer: {layer*1e3:.0f} mm")
print(f"evaporation rate (rough): {evaporation*1e9:.0f} nm/s")
print(f"evaporated while crossing ell: {evaporation*ell/U*1e9:.1f} nm")
print(f"film life: {life:.0f} s; film length at dry-out: {life*U*1e3:.0f} mm")
print(f"time to withdraw wafer: {diameter/U:.0f} s")
print(f"top-edge drainage front speed: {drain_speed*1e6:.1f} um/s")
print(f"front travel within film life, upper bound: {drain_speed*life*1e3:.2f} mm")
print(f"thickness change if viscosity falls 2 % (about 1 K): "
      f"{100*(film(U, 0.98*mu)/hf-1):.2f} %")
print("checks complete")
```

It prints:

```
film exponent that decays upward: -1.0000
real part of the other two exponents: 0.5000
profile curvature H'' where H = 10: 0.62413
profile curvature H'' where H = 100: 0.64245
profile curvature H'' where H = 1000: 0.64302
limiting curvature K: 0.64304
change of K with starting amplitude: 7.4e-09
static meniscus height and curvature (l_c units): 1.41421
matched prefactor C: 0.94581
whole surface, Ca = 1e-04: h/(l_c Ca^(2/3)) = 0.93802, (1-ratio)/Ca^(1/3) = 0.1774
whole surface, Ca = 1e-06: h/(l_c Ca^(2/3)) = 0.94458, (1-ratio)/Ca^(1/3) = 0.1299
whole surface, Ca = 1e-09: h/(l_c Ca^(2/3)) = 0.94570, (1-ratio)/Ca^(1/3) = 0.1147
whole surface, Ca = 1e-10: h/(l_c Ca^(2/3)) = 0.94576, (1-ratio)/Ca^(1/3) = 0.1138
whole-surface prefactor extrapolated to Ca = 0: 0.94581
whole-surface exponent, Ca 1e-10 to 1e-9: 0.66664
rigid/free thickness: whole surface 2.5197, 4^(2/3) = 2.5198
viscosity: 1.0 mPa s; tension: 72 mN/m
density: 1000 kg/m3; g: 9.80665 m/s2
speed: 1.0 mm/s; wafer diameter: 300 mm
capillary number: 1.389e-05; Ca^(2/3): 5.778e-04
capillary length: 2.710 mm
film thickness, matched formula: 1.481 um
film thickness, whole-surface equation: 1.475 um
relative change: -0.36 %
transition length ell: 42.7 um; ell/l_c: 0.0158
film slope scale h_inf/ell: 0.0347
water drawn out on one face: 105 uL
matched-formula thickness at 0.1 mm/s: 0.319 um
matched-formula thickness at 10.0 mm/s: 6.873 um
film gravity drainage / drag: 0.0072
inertia / viscous force in film: 5.1e-05
inertia / capillary pressure in meniscus: 3.8e-05
Hamaker constant (rough): 1e-20 J
van der Waals disjoining pressure: 1.6e-04 Pa; suction: 37.6 Pa
rigid-surface film thickness: 3.73 um
tension difference scale mu*U*ell/h_inf: 0.029 mN/m
vapour diffusivity: 0.25 cm2/s; saturation: 17 g/m3
humidity: 50 %; vapour layer: 5 mm
evaporation rate (rough): 42 nm/s
evaporated while crossing ell: 1.8 nm
film life: 35 s; film length at dry-out: 35 mm
time to withdraw wafer: 300 s
top-edge drainage front speed: 21.5 um/s
front travel within film life, upper bound: 0.75 mm
thickness change if viscosity falls 2 % (about 1 K): -1.34 %
checks complete
```
